# Exact Scharfetter-Gummel Flux Between Radial Nodes with a Log-Linear Potential

## Result and conventions

Let electrons move radially between two mesh nodes at radii $r_1<r_2$, with $r_1>0$. Write

$$\Lambda=\ln\frac{r_2}{r_1},\qquad V_T=\frac{kT}{q},\qquad u=\frac{\psi}{V_T},\qquad \Delta=u_2-u_1,\qquad B(x)=\frac{x}{e^x-1},$$

with $B(0)=1$. If the potential $\psi$ is linear in $\ln r$ between the nodes, the radial current density $J$ satisfies

$$K\equiv rJ=\frac{q\mu V_T}{\Lambda}\left[n_2B(\Delta)-n_1B(-\Delta)\right].\tag{1}$$

Here $q>0$ is the elementary charge, $n$ the electron density and $\mu$ the mobility. $J$ is the conventional current density, positive outward, so electrons flowing outward give $J<0$. The other assumptions are steady state, no net generation between the nodes, uniform temperature, constant $\mu$, and the Einstein relation $D=\mu V_T$ of nondegenerate electrons. Under them and with the log-linear potential, (1) is exact for given node values.

The bracket is that of the planar formula, and $\Lambda$ stands where the node spacing stood. The replacement gives $rJ$, not $J$. At a radius $r_f$ between the nodes, $J=K/r_f$, so the length that replaces the spacing there is $r_f\Lambda$.

## Simple case: diffusion alone

The drift-diffusion current is

$$J=-q\mu n\frac{d\psi}{dr}+qD\frac{dn}{dr}.\tag{2}$$

In steady state without a source, the divergence of the current vanishes:

$$\frac1r\frac{d(rJ)}{dr}=0\quad\Rightarrow\quad rJ=K=\text{constant}.$$

The current density falls as $1/r$ because the same current crosses a growing circumference. With a flat potential, (2) becomes $K/r=qD\,dn/dr$. Integrating from $r_1$ to $r_2$ gives

$$K\Lambda=qD(n_2-n_1).$$

The logarithm is thus the integral of $dr/r$, and it is present before any field is considered.

**Limit: thin shell.** Let $h=r_2-r_1$ and $r_m=(r_1+r_2)/2$. With $x=h/r_m$,

$$\frac{r_m\Lambda}{h}=\frac1x\ln\frac{1+x/2}{1-x/2}=1+\frac{x^2}{12}+\dots\tag{3}$$

As $x\to0$, $K/r_m\to qD(n_2-n_1)/h$, the planar result. Equation (3) is also the factor by which a planar flux, multiplied by $r_m$, exceeds the cylindrical $K$ for the same node values. For $x=0.1$ the series predicts 0.083 %. Integration of the transport equation with $\Delta=1.5$ gives 0.0835 %.

**Limit: the axis.** For fixed node values, $K\propto1/\Lambda\to0$ as $r_1\to0$. A node placed on the axis would therefore be cut off from its neighbour. The first node should sit at a positive radius, inside a cell that reaches the axis. For finite $J$, the flux $rJ$ through the axis is zero.

## Adding a field

In a charge-free shell of uniform permittivity, Poisson's equation is

$$\frac1r\frac{d}{dr}\left(r\frac{d\psi}{dr}\right)=0.$$

Hence $r\,d\psi/dr$ is constant, and integration between the node potentials gives

$$\psi=\psi_1+(\psi_2-\psi_1)\frac{\ln(r/r_1)}{\Lambda}.\tag{4}$$

With charge in the shell, (4) is an interpolation and no longer a solution.

Now let $s=\ln(r/r_1)$, so that $r\,d/dr=d/ds$. Multiplying (2) by $r$ and using $\mu=D/V_T$ gives

$$K=qD\left(\frac{dn}{ds}-n\frac{du}{ds}\right).\tag{5}$$

This is the planar equation with $s$ as the coordinate. By (4), $du/ds=\alpha=\Delta/\Lambda$ is constant. Multiplying (5) by $e^{-\alpha s}$ turns the parenthesis into one derivative:

$$\frac{d}{ds}\left(ne^{-\alpha s}\right)=\frac{K}{qD}e^{-\alpha s}.$$

Integrate from $0$ to $\Lambda$, where $\alpha\Lambda=\Delta$:

$$n_2e^{-\Delta}-n_1=\frac{K}{qD}\,\frac{\Lambda}{\Delta}\left(1-e^{-\Delta}\right).$$

Solving for $K$,

$$K=\frac{qD}{\Lambda}\left[n_2\frac{\Delta e^{-\Delta}}{1-e^{-\Delta}}-n_1\frac{\Delta}{1-e^{-\Delta}}\right].$$

In the first fraction, multiply numerator and denominator by $e^{\Delta}$ to obtain $\Delta/(e^\Delta-1)=B(\Delta)$. The second is $(-\Delta)/(e^{-\Delta}-1)=B(-\Delta)$. With $D=\mu V_T$ this is (1).

The density between the nodes follows from (5) too. For $\Delta\neq0$ its general solution is a constant plus a multiple of $e^{\alpha s}=(r/r_1)^{\Delta/\Lambda}$. Fitting the two node values gives

$$n(r)=n_1+(n_2-n_1)\frac{(r/r_1)^{\Delta/\Lambda}-1}{e^\Delta-1}.\tag{6}$$

As $\Delta\to0$, the fraction in (6) tends to $\ln(r/r_1)/\Lambda$, the profile of pure diffusion.

**Limit: equilibrium.** Since $B(-\Delta)=e^\Delta B(\Delta)$, the choice $n_2=n_1e^\Delta$ makes the bracket in (1) vanish. Drift and diffusion cancel for any node spacing.

**Limit: strong field.** For $\Delta\to+\infty$, $B(\Delta)\to0$ and $B(-\Delta)\to\Delta$, so

$$K\to-\frac{q\mu(\psi_2-\psi_1)n_1}{\Lambda}.$$

Electrons run outward to the higher potential, and the flux takes its density from the inner node, where they start. For $\Delta\to-\infty$ they run inward and $K\to q\mu(\psi_1-\psi_2)n_2/\Lambda$. The formula selects the upstream node by itself.

Equation (1) was compared with direct integration of (2) in the variable $r$ for seven cases, with radius ratios from 1.1 to $10^4$ and $\Delta$ from $-40$ to $40$. The largest relative difference was $4\times10^{-12}$.

## General potential

For any $u(r)$, multiply (5) by $e^{-u}$. The right side becomes $qD\,d(ne^{-u})/ds$, and since $ds=dr/r$,

$$K=qD\,\frac{n_2e^{-u_2}-n_1e^{-u_1}}{\displaystyle\int_{r_1}^{r_2}e^{-u}\,\frac{dr}{r}}.\tag{7}$$

The node values fix the numerator. The shape of the potential enters through the integral alone, and there it matters. Take $\Delta>0$ and compare (4) with a potential linear in $r$ between the same end values. The logarithm is concave, so (4) lies higher at every interior point. Its $e^{-u}$ is smaller, the integral is smaller, and $|K|$ is larger. The ring below shows the size of this difference.

## Mesh cells with a source

With recombination rate $R$ and generation rate $G$, steady continuity is $dK/dr=q(R-G)r$. Integrating over a cell between faces $r_-$ and $r_+$, with uniform rates,

$$K_+-K_-=\frac{q(R-G)}{2}\left(r_+^2-r_-^2\right).$$

Equation (1) supplies $K_\pm$, but $K$ now varies between the nodes. Keeping $K(r)$ inside the integral that led to (7) shows that the formula returns the average of $K$ with weight $e^{-u}dr/r$. Since $K(r)$ is a constant plus a multiple of $r^2$, the average of $r^2$ is needed. For $du/ds=\alpha$ the weight is proportional to $r^{-\alpha-1}dr$. Place each face at the midpoint $r_m$ between its two nodes, put $r=r_m+\xi$ with $|\xi|\le h/2$ and expand the weight as $1-(\alpha+1)\xi/r_m+\dots$. To order $h^2$,

$$\langle\xi\rangle=-\frac{(\alpha+1)h^2}{12r_m},\qquad \langle\xi^2\rangle=\frac{h^2}{12},$$

$$\langle r^2\rangle=r_m^2+2r_m\langle\xi\rangle+\langle\xi^2\rangle=r_m^2-\frac{(2\alpha+1)h^2}{12}.$$

The shift from the midpoint value does not contain $r_m$. With equal steps in $r$ and constant $\alpha$ it is the same at every face and cancels in $K_+-K_-$. The next term is of order $h^4/r_m^2$, because odd powers of $h$ cancel by the symmetry of the interval, so with fixed densities at both ends the scheme is of fourth order. With equal steps in $\ln r$, $h$ grows with $r_m$, the shift does not cancel, and the order is two (except at $\alpha=-1/2$, where the shift is zero).

Both orders were tested on $1\le r\le3$ in dimensionless form, with $G/D=1$, $R=0$, $\alpha=3$ and end densities 1 and 0.5. On going from 20 to 40 intervals, the largest node error fell from $7.7\times10^{-4}$ to $1.9\times10^{-4}$ for equal steps in $\ln r$, a factor of 4.0. For equal steps in $r$ it fell from $5.8\times10^{-7}$ to $3.6\times10^{-8}$, a factor of 15.9. The fourth order is derived here for a uniform source, a log-linear potential and fixed end densities, and should not be expected in general. If the flux is prescribed at one end, for example $K=0$, the shift at the next face has no partner to cancel it, and the order falls to two (again except at $\alpha=-1/2$). A mesh that reaches the axis has such an end, since $K=0$ there. The uncancelled shift then acts as a constant offset of order $h^2$ in $K$, and integrating it with $dr/r$ down to the first node adds a logarithm: for a flat potential and $R=0$ the largest node error grows as $(G/D)\,h^2\ln(1/h)/24$, slightly worse than second order. In that case the solution is $n=\text{const}-Gr^2/(4D)$, for which the planar midpoint flux $qD\,r_m(n_2-n_1)/h=-qGr_m^2/2$ is exact. Equation (1) is the better flux where the current passes through a shell, but not necessarily near the axis, where the current comes from a distributed source.

## A ring-shaped transistor as one interval

Consider a Corbino thin-film transistor of amorphous In-Ga-Zn-O (a-IGZO). Current flows radially through a film between an inner electrode at 20 µm and an outer one at 60 µm. The film is 10 nm thick, on 100 nm of SiO$_2$. Take $\mu=10$ cm²/Vs, $T=300$ K, gate overdrive $V_{ov}=1$ V, and a potential difference $V_D=\psi_2-\psi_1=0.1$ V between the ends of the channel, with $\psi_1=0$ (the "outer bias" of the numerical output). Now $n$ is a sheet density, $J$ a current per length, $K$ a current per radian, and the total current is $I=2\pi K$.

The gate capacitance is $C=34.53$ nF/cm². In the gradual-channel model the gate fixes the charge at each radius:

$$qn=C(V_{ov}-\psi).\tag{8}$$

This gives $n_1=2.155\times10^{11}$ and $n_2=1.940\times10^{11}$ cm⁻². The voltage between ideal electrodes is the difference of the quasi-Fermi potentials $\psi-V_T\ln n$ (up to a constant), which is $V_D+V_T\ln(n_1/n_2)=0.1027$ V, slightly more than $V_D$. Further, $V_T=25.85$ mV, $\Delta=3.868$, $\Lambda=\ln3=1.0986$, $B(\Delta)=0.0826$ and $B(-\Delta)=3.951$. The bracket in (1) is

$$(1.940\times0.0826-2.155\times3.951)\times10^{11}=-8.355\times10^{11}\ \text{cm}^{-2}.$$

With $q\mu V_T=4.142\times10^{-20}$ A cm²,

$$K=\frac{4.142\times10^{-20}\times(-8.355\times10^{11})}{1.0986}\ \text{A}=-31.5\ \text{nA per radian},$$

so $I=-198$ nA, or $-0.198$ µA. The sign says that electrons flow outward, to the positive electrode. The sheet current density falls in magnitude from 15.7 µA/cm at the inner electrode to 5.25 µA/cm at the outer one, in the ratio of the radii.

At fixed node values, the planar flux multiplied by the midpoint radius gives $-34.6$ nA per radian, 9.9 % too large in magnitude. This is the factor (3), here $40\times1.0986/40$. A potential linear in $r$, inserted in (7), gives $-23.8$ nA per radian, 24 % smaller in magnitude than the log-linear value.

## How nearly log-linear is the channel?

The gated film carries charge, so (4) cannot rest on the charge-free Poisson equation. It is a good approximation for another reason: when $V_D\ll V_{ov}$, (8) makes $n$ nearly uniform, and a constant drift current $K\approx-q\mu n\,d\psi/ds$ then requires $\psi$ nearly linear in $s$.

Within the gradual-channel model the error can be found. Equation (8) gives $q\,dn/ds=-C\,d\psi/ds$. Inserting both in (5),

$$K=-\mu C\left(V_{ov}+V_T-\psi\right)\frac{d\psi}{ds},$$

and integration across the ring gives

$$K=-\frac{\mu C}{\Lambda}\left[(V_{ov}+V_T)V_D-\frac{V_D^2}{2}\right]=-30.7\ \text{nA per radian}.\tag{9}$$

The single log-linear interval is 2.7 % larger in magnitude than this.

To see how subdivision helps, use $B(\pm\Delta)=\frac{\Delta}{2}\coth\frac{\Delta}{2}\mp\frac{\Delta}{2}$. For one interval (1) becomes

$$\frac{K\Lambda}{qD}=(n_2-n_1)\frac{\Delta}{2}\coth\frac{\Delta}{2}-\frac{n_1+n_2}{2}\Delta.$$

The gradual-channel value has 1 in place of $\frac{\Delta}{2}\coth\frac{\Delta}{2}$, because $n$ is linear in $\psi$ and $\int n\,du$ is the mean density times $\Delta$. For small $\Delta$ the difference is $(n_2-n_1)\Delta^2/12$. By (8), $n_2-n_1=-CV_T\Delta/q$, so each interval contributes $-CV_T\Delta^3/(12q)$.

Divide the ring into $N$ equal steps of $\ln r$. The potential steps are then nearly equal, $\Delta\approx V_D/(NV_T)$, and the sum of the contributions is $-CV_D^3/(12qN^2V_T^2)$. Dividing by $K\Lambda/(qD)$ from (9), the relative error is

$$\frac{V_D^2}{12N^2V_T\left(V_{ov}+V_T-V_D/2\right)}=\frac{3.3\ \%}{N^2}.\tag{10}$$

Solving for the node potentials that make all interval fluxes equal gives errors of 0.78, 0.204, 0.052 and 0.013 % for $N=2$, 4, 8 and 16. The last agrees with (10). For $N=1$, $\Delta$ is too large for the expansion, and the full hyperbolic cotangent gives 2.7 % instead of 3.3 %.

## Against real devices

The mobility, oxide thickness and ring size are roughly typical of a-IGZO test transistors. The overdrive is low, since such devices are often driven at several volts, and the film is on the thin side. One assumption that is easily broken is a fixed threshold voltage, which can drift under bias. By (9) the current is proportional to $V_{ov}+V_T-V_D/2=0.976$ V, so a shift of 0.1 V changes it by about 10 %, as much as the planar error of this coarse interval.

Other effects are smaller for these numbers. Their input parameters are rough assumptions. In the last two items the potential difference $V_D$ is held fixed, not the voltage between the electrodes.

- **Mobility.** If $\mu\propto n^{0.2}$, with its value set at the inner electrode, the current falls by 1.0 %. With an activation energy of 20 meV, a device 10 K warmer has a mobility 2.5 % higher; with 100 meV the change would be 13 %.
- **Contacts.** A contact resistance of 50 Ω cm at each electrode adds 5.3 kΩ, about 1 % of the ring resistance. The share scales with the assumed value, reaching about 10 % at 500 Ω cm. At fixed contact resistance it grows with overdrive, as the channel resistance falls.
- **Degeneracy and traps.** With an effective mass of $0.34\,m_e$ and an exponential band tail of $1.5\times10^{20}$ cm⁻³eV⁻¹ at the band edge and 13 meV width, $D/\mu$ for the total charge is 1.055 times $V_T$ at the gate-side density. Diffusion carries 2.65 % of the current, so this raises the current by about 0.1 %. The free share of the electrons falls slightly toward the outer electrode, which lowers the current by a similar amount. Some 59 % of the electrons are free at the gate-side density, and 10 cm²/Vs must then be read as an effective mobility of all induced electrons. These figures depend strongly on the tail width: at 30 meV the factor becomes about 1.3, the free share about 16 %, and the two current changes about $+0.8$ % and $-1.5$ %.
- **Film depth.** The charge crowds toward the gate. The diffusion term contains $d\ln n_{surf}/d\ln n$, with $n_{surf}$ the volume density at the gate side. For classical Boltzmann electrons in this film, with relative permittivity 10 and zero field at the back surface, the factor is 1.38, not 1, which raises the current by about 1.0 %. Quantum confinement changes this factor in so thin a film: a Schrödinger–Poisson solution with hard walls and mass $0.34\,m_e$ gives about 1.54, or 1.4 % in the current.

In the log-linear potential the largest lateral field is $4.6\times10^{-5}$ MV/cm, with a drift speed of 455 cm/s, far below the thermal speed of electrons. The overdrive adds 0.10 MV/cm in the oxide, well under the several MV/cm at which tunnelling through thick SiO$_2$ matters. The lateral screening length $\sqrt{\varepsilon_{film}t_{film}t_{ox}/\varepsilon_{ox}}$ is about 51 nm; the lowest Laplace mode of the two layers, with zero field at the back surface, gives about 80 nm. The estimate is rough, since its formula assumes a length well above the oxide thickness, but any length of this order is small against the 20 µm inner radius, as the gradual-channel model requires. The numerical output lists the inputs and intermediate values.

## Values computed for the example and the checks

```
Largest relative flux-test difference: 4.0e-12
Largest Poisson-test difference: 2.2e-07
Source test, equal ln r steps, 20 and 40 intervals: 7.683e-04, 1.920e-04; ratio 4.002
Source test, equal r steps, 20 and 40 intervals: 5.790e-07, 3.645e-08; ratio 15.884
Planar excess at spacing/radius 0.1: 0.0835 %
Inner, outer radius: 20, 60 um
Film, oxide thickness: 10, 100 nm
Relative permittivity film, oxide: 10.0, 3.9
Temperature: 300 K; mobility: 10 cm2/Vs
Overdrive, outer bias: 1.0, 0.1 V
Thermal voltage: 25.852 mV
Gate capacitance: 34.531 nF/cm2
Sheet density inner, outer: 2.1553e+11, 1.9397e+11 cm^-2
Log radius ratio: 1.09861; Delta: 3.8682
B(Delta), B(-Delta): 0.08256, 3.95073
Prefactor q mu VT: 4.1419e-20 A cm2
K, log formula: -31.499 nA per radian
Total current: -197.91 nA = -0.1979 uA
Sheet current density inner, outer: -15.749, -5.250 uA/cm
Geometric mean radius: 34.64 um; density: 2.1281e+11 cm^-2
K, planar midpoint: -34.605 nA per radian; excess 9.86 %
K, potential linear in r: -23.829 nA per radian; difference -24.35 %
K, gradual-channel model: -30.673 nA per radian; total -192.72 nA
Mesh error with 1 intervals: 2.6933 %
Mesh error with 2 intervals: 0.7798 %
Mesh error with 4 intervals: 0.2038 %
Mesh error with 8 intervals: 0.0515 %
Mesh error with 16 intervals: 0.0129 %
Predicted error times N squared: 3.303 %
Diffusion share of channel current: 2.65 %
Surface electron density: 3.333e+17 cm^-3
Depth-spread diffusion factor: 1.378; current effect 1.00 %
Effective mass ratio: 0.34; band density: 4.975e+18 cm^-3
Tail density: 1.5e+20 cm^-3 eV^-1; width: 13 meV
Einstein factor free, with tail: 1.0236, 1.0547
Free fraction at inner, outer density: 0.5904, 0.5880; change -0.41 %
Mobility exponent 0.2: current effect -1.01 %
Activation 20 meV, 10 K warmer: mobility effect 2.53 %
Contact 50 ohm cm: resistance 5.31 kohm; share of ring resistance 1.05 %
Largest lateral field: 4.55e-05 MV/cm; drift speed 455 cm/s
Oxide field from overdrive: 0.10 MV/cm
Lateral screening length: 50.6 nm
```
